**Polarisability operator of a hydrogen shell**

The program tests \(\hat\alpha=\frac{n^4}{8}[5n^2+31+24L^2-21L_z^2+9A_z^2]\) for nonrelativistic hydrogen in Hartree atomic units. Here \(\hat\alpha\) is the static dipole response through states outside shell \(n\), \(\mathbf L\) is the angular momentum, and \(\mathbf A\) is the Runge–Lenz vector multiplied by \(n\). The underlying commutator is asserted with exact arithmetic at four points, acting on general exponentials. For every \(m\ge0\) block up to \(n=5\), explicit sums over states in a Laguerre basis are compared with the operator, and the projected identities used to derive it are asserted too. Finite-field diagonalisations for \(n=2\) and \(n=3\), with \(m=0\) and 1, are compared with the parabolic quadratic Stark coefficients. The output gives 120 for 2s, 216 for 2p with \(m=0\), and 156 for 2p with \(|m|=1\). It also shows that both parabolic \(n=2\), \(m=0\) states have the value 168, with an off-diagonal element of magnitude 48.

## Verification by program

```python
# Result under test (Hartree atomic units, H = p^2/2 - 1/r, perturbation +F z):
# the out-of-shell polarisability operator of hydrogen shell n,
#   Alpha = 2 P z Q (H-E_n)^(-1) Q z P,
# equals n^4/8 [5n^2 + 31 + 24 L^2 - 21 Lz^2 + 9 Az^2].
# P projects on shell n, Q = 1-P, L is angular momentum and A is the
# Runge-Lenz vector scaled by n.  Consequences: n^4(2n^2+7)/2 for ns,
# 216 and 156 for 2p, and the parabolic second-order Stark formula.
# Matrices use orthonormal Laguerre functions with exponent 1/n; this finite
# basis contains the shell and its first-order response exactly.
import numpy as np
import sympy as sp
from scipy import constants
from scipy.special import roots_laguerre, eval_genlaguerre, gammaln


def check_commutator():
    """Test [H, 2z-2r^2 d/dz+z r.grad] = 3 M_z - 4 z H on plane exponentials."""
    x, y, z, a, b, c = sp.symbols("x y z a b c")
    r2 = x**2 + y**2 + z**2
    r = sp.sqrt(r2)
    f = sp.exp(a*x + b*y + c*z)

    def ham(g):
        return -sum(sp.diff(g, q, 2) for q in (x, y, z))/2 - g/r

    def generator(g):
        dilation = sum(q*sp.diff(g, q) for q in (x, y, z))
        return 2*z*g - 2*r2*sp.diff(g, z) + z*dilation

    def mom(q, g):
        return -sp.I*sp.diff(g, q)

    def lx(g):
        return y*mom(z, g) - z*mom(y, g)

    def ly(g):
        return z*mom(x, g) - x*mom(z, g)

    runge = (mom(x, ly(f)) - mom(y, lx(f))
             - lx(mom(y, f)) + ly(mom(x, f)))/2 - z*f/r
    difference = (ham(generator(f)) - generator(ham(f))
                  - 3*runge + 4*z*ham(f)).subs(f, 1)
    # At these points r is an integer, so the arithmetic is exact.
    for point in ((2, 3, 6), (1, 4, 8), (-2, 6, 9), (3, -4, 12)):
        value = difference.subs(dict(zip((x, y, z), point)))
        assert sp.expand(value) == 0


def build_block(n, m, size=16):
    """Matrices of one m block and its exact shell-n states."""
    lam = 1.0/n
    nodes, weights = roots_laguerre(48)
    r = nodes/(2*lam)
    w = weights/(2*lam)
    ls = list(range(m, n + 3))
    total = size*len(ls)
    ham, zmat, r2mat, inv_r = (np.zeros((total, total)) for _ in range(4))
    radial = []
    for i, l in enumerate(ls):
        phi, dphi = [], []
        for k in range(size):
            norm = np.exp(0.5*((2*l+3)*np.log(2*lam)
                               + gammaln(k+1) - gammaln(k+2*l+3)))
            lag = eval_genlaguerre(k, 2*l+2, nodes)
            dlag = (-eval_genlaguerre(k-1, 2*l+3, nodes)
                    if k > 0 else np.zeros_like(nodes))
            phi.append(norm*r**(l+1)*lag)
            dphi.append(norm*r**(l+1)*(((l+1)/r - lam)*lag + 2*lam*dlag))
        phi, dphi = np.array(phi), np.array(dphi)
        radial.append(phi)
        s = slice(i*size, (i+1)*size)
        assert np.allclose((phi*w) @ phi.T, np.eye(size), atol=1e-9)
        potential = l*(l+1)/(2*r**2) - 1/r
        ham[s, s] = 0.5*(dphi*w) @ dphi.T + (phi*w*potential) @ phi.T
        r2mat[s, s] = (phi*w*r**2) @ phi.T
        inv_r[s, s] = (phi*w/r) @ phi.T
    for i, l in enumerate(ls[:-1]):
        s, t = slice(i*size, (i+1)*size), slice((i+1)*size, (i+2)*size)
        angular = np.sqrt(((l+1)**2-m**2)/((2*l+1)*(2*l+3)))
        zmat[s, t] = angular*(radial[i]*w*r) @ radial[i+1].T
        zmat[t, s] = zmat[s, t].T
    shell, others, other_energy = [], [], []
    energy = -1/(2*n**2)
    for i, l in enumerate(ls):
        s = slice(i*size, (i+1)*size)
        values, vectors = np.linalg.eigh(ham[s, s])
        chosen = int(np.argmin(abs(values-energy))) if l < n else -1
        if l < n:
            assert abs(values[chosen]-energy) < 1e-10
        for j in range(size):
            full = np.zeros(total)
            full[s] = vectors[:, j]
            if j == chosen:
                shell.append(full)
            else:
                others.append(full)
                other_energy.append(values[j])
    P, Q = np.array(shell).T, np.array(others).T
    coupling = P.T @ zmat @ Q
    alpha = 2*(coupling/(np.array(other_energy)-energy)) @ coupling.T
    return ham, zmat, r2mat, inv_r, P, alpha


def close(left, right, tolerance=2e-8):
    scale = max(1.0, np.max(np.abs(right)))
    assert np.max(np.abs(left-right)) < tolerance*scale


def commutator(a, b):
    return a @ b - b @ a


check_commutator()
saved = {}
s_values = {}
for n in range(1, 6):
    for m in range(n):
        H, z, r2, inv_r, P, alpha = build_block(n, m)
        Z = P.T @ z @ P
        Az = -Z/(1.5*n)
        L2 = np.diag([float(l*(l+1)) for l in range(m, n)])
        one = np.eye(n-m)
        Az2 = Az @ Az
        # Linear Stark spectrum and the algebra of the shell.
        k, parabolic = np.linalg.eigh(Z/(1.5*n))
        close(k, np.arange(-(n-1-m), n-m, 2))
        double = commutator(Az, commutator(L2, Az))
        close(double, 2*((n*n-1+m*m)*one - 2*L2 - Az2))
        # Projected coordinate moments from their matrix definitions.
        z2_shell = P.T @ z @ z @ P
        r2_shell = P.T @ r2 @ P
        close(z2_shell, n*n/2*((2-m*m)*one + L2 + 5*Az2))
        close(r2_shell, n*n/2*((5*n*n+1)*one - 3*L2))
        close(P.T @ z @ inv_r @ z @ P, z2_shell/n**2 - one/2 - Az2)
        # Shell part of the first-order response operator.
        dz = z @ H - H @ z
        dilation = -(3*np.eye(len(H)) + H @ r2 - r2 @ H)/2
        response = n*n/2*(2*Z - 2*P.T @ r2 @ dz @ P
                          + P.T @ z @ dilation @ P)
        close(response, n*n*Z + 5*n*n/12*commutator(L2, Z), 1e-7)
        # Explicit sum over states against both operator forms.
        moment = n*n*(r2_shell + 1.5*z2_shell)
        square = -2*n*n*Z @ Z
        nested = -5*n*n/12*commutator(Z, commutator(L2, Z))
        close(alpha, moment + square + nested)
        close(alpha, n**4/8*((5*n*n+31-21*m*m)*one + 24*L2 + 9*Az2))
        # Parabolic diagonal elements.
        in_parabolic = parabolic.T @ alpha @ parabolic
        close(np.diag(parabolic.T @ L2 @ parabolic), (n*n-1+m*m-k*k)/2)
        close(np.diag(in_parabolic), n**4/8*(17*n*n-3*k*k-9*m*m+19))
        if m == 0:
            s_values[n] = alpha[0, 0]
            close(alpha[0, 0], n**4*(2*n*n+7)/2)
        saved[n, m] = dict(H=H, z=z, alpha=alpha, Z=Z, k=k, Az2=Az2,
                           par=in_parabolic, r2=r2_shell, z2=z2_shell,
                           parts=(moment, square, nested))
close(saved[2, 0]["alpha"][1, 1], 216.0)
close(saved[2, 1]["alpha"][0, 0], 156.0)


def field_levels(n, m, field):
    """Levels of H+Fz that grow out of shell n."""
    block = saved[n, m]
    values = np.linalg.eigvalsh(block["H"] + field*block["z"])
    nearest = np.argsort(abs(values + 1/(2*n*n)))[:n-m]
    return np.sort(values[nearest])


# Finite fields test the second-order energies without a sum over states.
# The allowance covers fourth-order energy and rounding.
for n, m, field in ((2, 0, 1e-4), (2, 1, 1e-4), (3, 0, 1e-5), (3, 1, 1e-5)):
    levels = field_levels(n, m, field)
    even_shift = (levels + levels[::-1])/2 + 1/(2*n*n)
    measured = -2*even_shift/field**2
    expected = n**4/8*(17*n*n-3*saved[n, m]["k"]**2-9*m*m+19)
    assert np.allclose(measured, expected, rtol=2e-4, atol=0)

print("Polarisabilities in a0^3 (atomic units), explicit sums over states")
for n, value in s_values.items():
    print(f"{n}s out-of-shell polarisability: {value:.4f} au")
print("n=2: moments and the three contributions to polarisability")
for name, m, i in (("2s", 0, 0), ("2p m=0", 0, 1), ("2p |m|=1", 1, 0)):
    d = saved[2, m]
    print(f"{name}: <r^2> = {d['r2'][i,i]:.4f}, "
          f"<z^2> = {d['z2'][i,i]:.4f} a0^2; <Az^2> = {abs(d['Az2'][i,i]):.4f}")
    print("  coordinate, squared-dipole, nested-commutator parts: "
          + ", ".join(f"{part[i,i]+0.0:.4f}" for part in d["parts"]) + " au")
    print(f"  total: {d['alpha'][i,i]:.4f} au")
d = saved[2, 0]
average_2p = (d["alpha"][1, 1] + 2*saved[2, 1]["alpha"][0, 0])/3
print(f"2p average over m: {average_2p:.4f} au")
print(f"|<2s|z|2p m=0>|: {abs(d['Z'][0,1]):.4f} a0")
for i, k in enumerate(d["k"]):
    print(f"n=2 m=0 parabolic k={k:+.0f}: {d['par'][i,i]:.4f} au")
print(f"n=2 parabolic off-diagonal magnitude: {abs(d['par'][0,1]):.4f} au")
d = saved[3, 0]
for i, name in enumerate(("3s", "3p m=0", "3d m=0")):
    print(f"{name}: {d['alpha'][i,i]:.4f} au")
print(f"|3s-3d off-diagonal element|: {abs(d['alpha'][0,2]):.4f} au")
for i, k in enumerate(d["k"]):
    print(f"n=3 m=0 parabolic k={round(k):+d}: {d['par'][i,i]:.4f} au")
print(f"n=3 m=0 trace, spherical: {np.trace(d['alpha']):.4f} au")
print(f"n=3 m=0 trace, parabolic: {np.trace(d['par']):.4f} au")

field = 1e-4
levels = field_levels(2, 0, field)
unit_field = constants.physical_constants["atomic unit of electric field"][0]
unit_alpha = constants.physical_constants[
    "atomic unit of electric polarizability"][0]
print(f"Example field: {field:.1e} au = {field*unit_field:.5e} V/m")
print(f"n=2 unperturbed energy: {-1/8:.10f} hartree")
print(f"n=2 m=0 lower level in field: {levels[0]:.10f} hartree")
print(f"n=2 m=0 upper level in field: {levels[1]:.10f} hartree")
print(f"Half splitting: {(levels[1]-levels[0])/2:.6e} hartree")
print(f"Linear prediction 3F: {abs(saved[2,0]['Z'][0,1])*field:.6e} hartree")
print(f"Mean shift: {levels.mean()+1/8:.6e} hartree")
print("Quadratic prediction: "
      f"{-saved[2,0]['par'][0,0]*field**2/2:.6e} hartree")
single = field_levels(2, 1, field)[0] + 1/8
print(f"n=2 |m|=1 shift in field: {single:.6e} hartree")
print("n=2 |m|=1 quadratic prediction: "
      f"{-saved[2,1]['alpha'][0,0]*field**2/2:.6e} hartree")
for name, value in (("2s", s_values[2]),
                    ("2p m=0", saved[2, 0]["alpha"][1, 1]),
                    ("2p |m|=1", saved[2, 1]["alpha"][0, 0])):
    print(f"{name} in SI: {value*unit_alpha:.5e} C^2 m^2/J")
print("finished without a failed check")
```

Output:

```
Polarisabilities in a0^3 (atomic units), explicit sums over states
1s out-of-shell polarisability: 4.5000 au
2s out-of-shell polarisability: 120.0000 au
3s out-of-shell polarisability: 1012.5000 au
4s out-of-shell polarisability: 4992.0000 au
5s out-of-shell polarisability: 17812.5000 au
n=2: moments and the three contributions to polarisability
2s: <r^2> = 42.0000, <z^2> = 14.0000 a0^2; <Az^2> = 1.0000
  coordinate, squared-dipole, nested-commutator parts: 252.0000, -72.0000, -60.0000 au
  total: 120.0000 au
2p m=0: <r^2> = 30.0000, <z^2> = 18.0000 a0^2; <Az^2> = 1.0000
  coordinate, squared-dipole, nested-commutator parts: 228.0000, -72.0000, 60.0000 au
  total: 216.0000 au
2p |m|=1: <r^2> = 30.0000, <z^2> = 6.0000 a0^2; <Az^2> = 0.0000
  coordinate, squared-dipole, nested-commutator parts: 156.0000, 0.0000, 0.0000 au
  total: 156.0000 au
2p average over m: 176.0000 au
|<2s|z|2p m=0>|: 3.0000 a0
n=2 m=0 parabolic k=-1: 168.0000 au
n=2 m=0 parabolic k=+1: 168.0000 au
n=2 parabolic off-diagonal magnitude: 48.0000 au
3s: 1012.5000 au
3p m=0: 1620.0000 au
3d m=0: 2349.0000 au
|3s-3d off-diagonal element|: 171.8269 au
n=3 m=0 parabolic k=-2: 1620.0000 au
n=3 m=0 parabolic k=+0: 1741.5000 au
n=3 m=0 parabolic k=+2: 1620.0000 au
n=3 m=0 trace, spherical: 4981.5000 au
n=3 m=0 trace, parabolic: 4981.5000 au
Example field: 1.0e-04 au = 5.14221e+07 V/m
n=2 unperturbed energy: -0.1250000000 hartree
n=2 m=0 lower level in field: -0.1253008416 hartree
n=2 m=0 upper level in field: -0.1247008385 hartree
Half splitting: 3.000016e-04 hartree
Linear prediction 3F: 3.000000e-04 hartree
Mean shift: -8.400258e-07 hartree
Quadratic prediction: -8.400000e-07 hartree
n=2 |m|=1 shift in field: -7.800222e-07 hartree
n=2 |m|=1 quadratic prediction: -7.800000e-07 hartree
2s in SI: 1.97853e-39 C^2 m^2/J
2p m=0 in SI: 3.56136e-39 C^2 m^2/J
2p |m|=1 in SI: 2.57209e-39 C^2 m^2/J
finished without a failed check
```
